# Area Dependence of Tensile Strength in a Brittle Oxide Scale: a numerical check

```python
"""
Size effect on the tensile strength of a brittle oxide scale.
Result under test: for randomly placed flaws with Weibull modulus m,
    mean strength = s0 * (A0/A)**(1/m) * Gamma(1 + 1/m),
so a 100 times larger uniformly stressed area at m = 10 has a mean
strength 100**(-1/10), about 0.631, times that of the small area.
A: stressed area; A0 = 1 mm2: reference area; s0: Weibull scale stress.
The number of flaws per area deeper than a is density*(a_min/a)**r, and
a flaw of depth a fails at the stress Kc/(Y*sqrt(pi*a)); then m = 2*r.
Stresses are in MPa, areas in mm2, depths in um unless a name says more.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.special import gamma

# Rough typical values for an alumina scale on a high-temperature alloy
toughness = 2.0               # MPa sqrt(m)
young = 330e3                 # MPa
poisson_ratio = 0.25
expansion_mismatch = 6e-6     # 1/K, alloy minus oxide
thickness = 10.0              # um
growth_T, test_T, room_T = 1373.0, 1273.0, 293.0   # K
creep_per_stress = 1e-9       # 1/(s MPa)
strain_rate = 1e-4            # 1/s
# Chosen model parameters
geometry = 1.12               # Y, surface crack much longer than deep
density = 20.0                # flaws per mm2 deeper than a_min
a_min = 0.6                   # um
tail_exponent = 5.0
area_small, area_large = 1.0, 100.0


def flaw_strength(depth):
    return toughness / (geometry * np.sqrt(np.pi * depth * 1e-6))


def critical_depth(stress):
    return (toughness / (geometry * stress))**2 / np.pi * 1e6


def survival(stress, area):
    """No flaw deeper than the critical depth, counted from flaw depths."""
    if stress <= 0:
        return 1.0
    number = density * area * (a_min / critical_depth(stress))**tail_exponent
    return np.exp(-number)


# Derived formulas
m = 2 * tail_exponent
s_max = flaw_strength(a_min)
s0 = s_max * density**(-1 / m)


def mean_formula(area):
    return s0 * area**(-1 / m) * gamma(1 + 1 / m)


mean_small, mean_large = mean_formula(area_small), mean_formula(area_large)
area_ratio = area_large / area_small
ratio = area_ratio**(-1 / m)
scatter = np.sqrt(gamma(1 + 2 / m) / gamma(1 + 1 / m)**2 - 1)

# Mean strength by quadrature of the survival probability
for area, formula in ((area_small, mean_small), (area_large, mean_large)):
    integral = quad(survival, 0, s_max, args=(area,), epsabs=1e-9,
                    epsrel=1e-10, limit=200, points=[formula])[0]
    assert abs(integral / formula - 1) < 1e-7

# Scatter a fixed number of flaws over a large sheet, then cut it up
rng = np.random.default_rng(12345)
pieces = 3000
tiles_per_piece = int(area_ratio)
tiles = pieces * tiles_per_piece
flaws = int(density * tiles * area_small)
tile_of_flaw = rng.integers(0, tiles, flaws)
piece_of_flaw = tile_of_flaw // tiles_per_piece
depths = a_min * (1 - rng.random(flaws))**(-1 / tail_exponent)
strengths = flaw_strength(depths)


def weakest(values, group, count):
    """Smallest value in each group: the last assignment wins."""
    order = np.argsort(-values)
    result = np.full(count, np.inf)
    result[group[order]] = values[order]
    assert np.all(np.isfinite(result))
    return result


sim_small = weakest(strengths, tile_of_flaw, tiles)
sim_large = weakest(strengths, piece_of_flaw, pieces)
sim_ratio = sim_large.mean() / sim_small.mean()
sim_median_ratio = np.median(sim_large) / np.median(sim_small)
sim_scatter_small = sim_small.std() / sim_small.mean()
sim_scatter_large = sim_large.std() / sim_large.mean()
# Tolerances are about five standard errors for 3000 large specimens
assert abs(sim_small.mean() / mean_small - 1) < 0.002
assert abs(sim_large.mean() / mean_large - 1) < 0.011
assert abs(sim_ratio / ratio - 1) < 0.011
assert abs(sim_median_ratio / ratio - 1) < 0.015
assert abs(sim_scatter_small / scatter - 1) < 0.02
assert abs(sim_scatter_large / scatter - 1) < 0.08

# Stress falling linearly from its peak to zero across the large piece
relative_stress = 1 - rng.random(flaws)
sim_peak = weakest(strengths / relative_stress, piece_of_flaw, pieces)
area_factor = quad(lambda x: x**m, 0, 1)[0]
assert abs(area_factor * (m + 1) - 1) < 1e-10
gradient_ratio = (area_ratio / (m + 1))**(-1 / m)
assert abs(sim_peak.mean() / (mean_small * gradient_ratio) - 1) < 0.011

# Channelling floor: depth-averaged energy release equals fracture energy.
# Constant Y down to the alloy assumes an alloy as stiff as the oxide; a softer
# alloy lowers the floor and raises Y for the deeper flaws.
channel_stress = toughness / geometry * np.sqrt(2 / (np.pi * thickness * 1e-6))
average_K2 = quad(lambda a: (geometry * channel_stress)**2 * np.pi * a * 1e-6,
                  0, thickness)[0] / thickness
assert abs(average_K2 / toughness**2 - 1) < 1e-10
below_floor = 1 - survival(channel_stress, area_large)


def mean_with_floor(area):
    return channel_stress + quad(survival, channel_stress, s_max,
                                 args=(area,), limit=200)[0]


floor_ratio = mean_with_floor(area_large) / mean_with_floor(area_small)
sim_floor = np.maximum(sim_large, channel_stress).mean()
assert abs(sim_floor / mean_with_floor(area_large) - 1) < 0.011
too_deep = density * area_large * (a_min / thickness)**tail_exponent

# Residual compression from cooling must be cancelled by the applied stress.
# Elastic estimate: no relaxation, and a scale that neither buckles nor spalls.
# At room T the stored energy is far above the fracture energy, so a real scale
# may be lost before the pull.
biaxial = young / (1 - poisson_ratio)
residual_test = biaxial * expansion_mismatch * (growth_T - test_T)
residual_room = biaxial * expansion_mismatch * (growth_T - room_T)
applied_test = (mean_large + residual_test) / (mean_small + residual_test)
applied_room = (mean_large + residual_room) / (mean_small + residual_room)

# Creep of the scale alone in a constant-rate uniaxial pull from zero stress,
# linear-viscous estimate
relax_time = 1 / (young * creep_per_stress)
plateau = young * strain_rate * relax_time
load_time = -relax_time * np.log(1 - mean_small / plateau)
creep_extra = load_time * young * strain_rate / mean_small - 1
pull = solve_ivp(lambda t, s: young * (strain_rate - creep_per_stress * s),
                 (0, load_time), [0.0], rtol=1e-9, atol=1e-9)
assert abs(pull.y[0, -1] / mean_small - 1) < 1e-6

# Other limits
edge_ratio = np.sqrt(area_ratio)**(-1 / m)
to_eV_A3 = 1e6 * constants.angstrom**3 / constants.e

print(f"Toughness (rough): {toughness:.1f} MPa sqrt(m)")
print(f"Young modulus (rough): {young/1e3:.0f} GPa")
print(f"Poisson ratio (rough): {poisson_ratio:.2f}")
print(f"Expansion mismatch (rough): {expansion_mismatch*1e6:.1f} 1e-6/K")
print(f"Scale thickness: {thickness:.1f} um")
print(f"Growth, test, room T: {growth_T:.0f}, {test_T:.0f}, {room_T:.0f} K")
print(f"Crack geometry factor Y: {geometry:.2f}")
print(f"Flaw density above a_min: {density:.0f} per mm2")
print(f"Smallest counted depth a_min: {a_min:.2f} um")
print(f"Depth tail exponent r: {tail_exponent:.0f}")
print(f"Weibull modulus m: {m:.0f}")
print(f"Areas: {area_small:.0f} and {area_large:.0f} mm2")
print(f"Strength of shallowest counted flaw: {s_max:.1f} MPa")
print(f"Survival of small area to that stress: "
      f"{survival(s_max, area_small):.1e}")
print(f"Weibull scale stress s0 at 1 mm2: {s0:.1f} MPa")
print(f"Gamma(1+1/m): {gamma(1+1/m):.5f}")
print(f"Mean strength, small area: {mean_small:.1f} MPa")
print(f"Mean strength, large area: {mean_large:.1f} MPa")
print(f"Same, small area: {mean_small*to_eV_A3:.5f} eV/angstrom^3")
print(f"Same, large area: {mean_large*to_eV_A3:.5f} eV/angstrom^3")
print(f"Ratio of means, formula: {ratio:.5f}")
print(f"Simulated specimens: {tiles} small, {pieces} large")
print(f"Simulated mean, small area: {sim_small.mean():.1f} MPa")
print(f"Simulated mean, large area: {sim_large.mean():.1f} MPa")
print(f"Simulated ratio of means: {sim_ratio:.4f}")
print(f"Simulated ratio of medians: {sim_median_ratio:.4f}")
print(f"Relative scatter, formula: {100*scatter:.2f} %")
print(f"Relative scatter, simulated small: {100*sim_scatter_small:.2f} %")
print(f"Relative scatter, simulated large: {100*sim_scatter_large:.2f} %")
print(f"Critical depth at small-area mean: {critical_depth(mean_small):.2f} um")
print(f"Critical depth at large-area mean: {critical_depth(mean_large):.2f} um")
print(f"Ratio of these depths: {area_ratio**(2/m):.3f}")
print(f"Area factor that halves the strength: {2**m:.0f}")
print(f"Residual compression at test T: {residual_test:.0f} MPa")
print(f"Applied-stress ratio at test T: {applied_test:.3f}")
print(f"Residual compression at room T: {residual_room:.0f} MPa")
print(f"Applied-stress ratio at room T: {applied_room:.3f}")
print(f"Channelling stress, alloy as stiff as oxide: {channel_stress:.1f} MPa")
print(f"Large areas with worst flaw below it: {100*below_floor:.2f} %")
print(f"Ratio of means with channelling floor: {floor_ratio:.4f}")
print(f"Expected flaws deeper than scale, large area: {too_deep:.5f}")
print(f"Peak-stress ratio, linear stress on large area: {gradient_ratio:.3f}")
print(f"Simulated peak-stress ratio: {sim_peak.mean()/sim_small.mean():.3f}")
print(f"Ratio if edge flaws govern: {edge_ratio:.3f}")
print(f"Ratio for m = 8: {area_ratio**(-1/8):.3f}")
print(f"Ratio for m = 12: {area_ratio**(-1/12):.3f}")
print(f"Creep rate per stress (rough): {creep_per_stress:.1e} 1/(s MPa)")
print(f"Loading strain rate: {strain_rate:.1e} 1/s")
print(f"Time to small-area mean strength: {load_time:.1f} s")
print(f"Relative increase of fracture strain by creep: {100*creep_extra:.2f} %")
print("verified")
```

Printed output:

```
Toughness (rough): 2.0 MPa sqrt(m)
Young modulus (rough): 330 GPa
Poisson ratio (rough): 0.25
Expansion mismatch (rough): 6.0 1e-6/K
Scale thickness: 10.0 um
Growth, test, room T: 1373, 1273, 293 K
Crack geometry factor Y: 1.12
Flaw density above a_min: 20 per mm2
Smallest counted depth a_min: 0.60 um
Depth tail exponent r: 5
Weibull modulus m: 10
Areas: 1 and 100 mm2
Strength of shallowest counted flaw: 1300.7 MPa
Survival of small area to that stress: 2.1e-09
Weibull scale stress s0 at 1 mm2: 964.0 MPa
Gamma(1+1/m): 0.95135
Mean strength, small area: 917.1 MPa
Mean strength, large area: 578.6 MPa
Same, small area: 0.00572 eV/angstrom^3
Same, large area: 0.00361 eV/angstrom^3
Ratio of means, formula: 0.63096
Simulated specimens: 300000 small, 3000 large
Simulated mean, small area: 917.2 MPa
Simulated mean, large area: 578.0 MPa
Simulated ratio of means: 0.6302
Simulated ratio of medians: 0.6324
Relative scatter, formula: 12.03 %
Relative scatter, simulated small: 12.05 %
Relative scatter, simulated large: 12.04 %
Critical depth at small-area mean: 1.21 um
Critical depth at large-area mean: 3.03 um
Ratio of these depths: 2.512
Area factor that halves the strength: 1024
Residual compression at test T: 264 MPa
Applied-stress ratio at test T: 0.713
Residual compression at room T: 2851 MPa
Applied-stress ratio at room T: 0.910
Channelling stress, alloy as stiff as oxide: 450.6 MPa
Large areas with worst flaw below it: 4.85 %
Ratio of means with channelling floor: 0.6331
Expected flaws deeper than scale, large area: 0.00156
Peak-stress ratio, linear stress on large area: 0.802
Simulated peak-stress ratio: 0.798
Ratio if edge flaws govern: 0.794
Ratio for m = 8: 0.562
Ratio for m = 12: 0.681
Creep rate per stress (rough): 1.0e-09 1/(s MPa)
Loading strain rate: 1.0e-04 1/s
Time to small-area mean strength: 27.9 s
Relative increase of fracture strain by creep: 0.46 %
verified
```
